**Brooks-Herring mobility: formula, temperature exponent and silicon example**

The program tests μ = 128√(2π) ε²(kT)^(3/2) / {e³√m N [ln(1+b) − b/(1+b)]}, with b = 24mε(kT)²/(ħ²e²n). Here ε is the permittivity, m the isotropic electron mass, N the ionized-donor density, n the electron density and kT the thermal energy. It asserts the screening law against Fermi-Dirac statistics, the Fourier transform of the screened potential, and the relaxation time against a direct application of the collision operator. It also asserts the mobility against quadrature over speed and angle, the local temperature exponent against finite differences, and the Born cross section against partial waves at weak coupling. For silicon parameters at 300 K and 10^17 donors per cm³, the closed formula gives 9450 cm²/(V s), and the full energy average gives 9267 cm²/(V s). The local temperature exponent is 1.09 rather than 3/2, because the logarithm also depends on temperature. At the actual donor strength, partial waves give 9610 cm²/(V s). All these values are impurity-limited mobilities of an isotropic model, without phonons or electron-electron scattering.

## Check in Python

```python
"""Brooks-Herring ionized-impurity mobility of a nondegenerate electron gas.

Result under test (SI units, kT = Boltzmann constant times temperature):
  mu = 128 sqrt(2 pi) eps^2 kT^1.5 / (e^3 sqrt(m) N L(b)),
  L(b) = ln(1+b) - b/(1+b),   b = 24 m eps kT^2 / (hbar^2 e^2 n).
eps: permittivity, m: isotropic mass, N: donor density, n: electron density
(n = N here), kappa: inverse screening length, x = energy / kT.
Local temperature exponent at fixed n: 3/2 - 2 b^2 / ((1+b)^2 L(b)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import (expit, gamma, roots_genlaguerre,
                           spherical_jn, spherical_yn)

e, hbar, kB, m0 = const.e, const.hbar, const.k, const.m_e

# Rounded material parameters of silicon, and the chosen conditions
eps_r, m_long, m_trans, valleys = 11.7, 0.92, 0.19, 6
T0, N0 = 300.0, 1e23                      # K, m^-3
donor_depth_eV = 0.045                    # rough input
eps = eps_r * const.epsilon_0
m_cond = 3 / (1 / m_long + 2 / m_trans) * m0
m_dos = (m_long * m_trans**2) ** (1 / 3) * m0


def log_factor(b):
    return np.log1p(b) - b / (1 + b)


def b_parameter(T, n, m):
    return 24 * m * eps * (kB * T)**2 / (hbar**2 * e**2 * n)


def mobility_closed(T, n, m):
    return (128 * np.sqrt(2 * np.pi) * eps**2 * (kB * T)**1.5
            / (e**3 * np.sqrt(m) * n * log_factor(b_parameter(T, n, m))))


def tau_formula(x, T, n, m):
    beta = b_parameter(T, n, m) * x / 3
    return (16 * np.sqrt(2) * np.pi * eps**2 * np.sqrt(m)
            * (x * kB * T)**1.5 / (n * e**4 * log_factor(beta)))


def mobility_averaged(T, n, m):
    """Thermal average keeping the energy dependence of the logarithm."""
    def integrand(x):
        return (tau_formula(x, T, n, m) / tau_formula(3.0, T, n, m)
                * x**1.5 * np.exp(-x))
    value = quad(integrand, 0, 60, epsabs=0, epsrel=1e-9, limit=200)[0]
    return e / m * tau_formula(3.0, T, n, m) * value / gamma(2.5)


kT = kB * T0
m = m_cond
kappa = np.sqrt(e**2 * N0 / (eps * kT))
screen_length = 1 / kappa
b0 = b_parameter(T0, N0, m)
L0 = log_factor(b0)

# Test: screening law, from the compressibility of a Fermi-Dirac gas
N_band = 2 * valleys * (m_dos * kT / (2 * np.pi * hbar**2))**1.5


def filling(eta):
    return 4 / np.sqrt(np.pi) * quad(
        lambda y: y * y * expit(eta - y * y), 0, 8,
        epsabs=0, epsrel=1e-10)[0]


eta0 = brentq(lambda z: np.log(filling(z) * N_band / N0), -15, 2)
screening_ratio = (np.log(filling(eta0 + 0.01))
                   - np.log(filling(eta0 - 0.01))) / 0.02
assert abs(screening_ratio - 1) < 0.005   # residual degeneracy, order n/N_band

# Test: Fourier transform of exp(-r)/(4 pi r) is 1/(q^2+1)
for q in (0.5, 2.0, 7.0):
    transform = quad(lambda r: np.exp(-r), 0, np.inf,
                     weight='sin', wvar=q)[0] / q
    assert abs(transform * (q * q + 1) - 1) < 1e-5


def differential_section(q_squared):
    potential = e**2 / (eps * (q_squared + kappa**2))
    return (m * potential / (2 * np.pi * hbar**2))**2


# Test: collision operator acting on cos(polar angle), tilted direction
k3 = np.sqrt(6 * m * kT) / hbar           # wave number at energy 3 kT
v3 = hbar * k3 / m
tilt = 0.7
c_out, weight_out = np.polynomial.legendre.leggauss(400)
phi = 2 * np.pi * np.arange(800) / 800
cos_between = (np.cos(tilt) * c_out[:, None] + np.sin(tilt)
               * np.sqrt(1 - c_out**2)[:, None] * np.cos(phi))
rates = N0 * v3 * differential_section(2 * k3**2 * (1 - cos_between))
loss = np.sum(weight_out[:, None] * rates
              * (np.cos(tilt) - c_out[:, None])) * 2 * np.pi / 800
tau3 = tau_formula(3.0, T0, N0, m)
assert abs(loss / np.cos(tilt) * tau3 - 1) < 1e-6


# Test: mobility from Maxwell speeds and a numerical angular integral
def transport_section_numeric(k):
    def integrand(theta):
        return (2 * np.pi * np.sin(theta) * (1 - np.cos(theta))
                * differential_section(4 * k**2 * np.sin(theta / 2)**2))
    return quad(integrand, 0, np.pi, epsabs=0, epsrel=1e-9, limit=200)[0]


nodes, weights = np.polynomial.legendre.leggauss(80)
s = 5 * (nodes + 1)                       # speed / sqrt(kT/m), from 0 to 10
speed = s * np.sqrt(kT / m)
sections = np.array([transport_section_numeric(m * v / hbar) for v in speed])
maxwell = np.sqrt(2 / np.pi) * s**2 * np.exp(-s**2 / 2)
mu_direct = e / (3 * kT) * np.sum(
    5 * weights * maxwell * speed**2 / (N0 * speed * sections))
mu_averaged = mobility_averaged(T0, N0, m)
mu_closed = mobility_closed(T0, N0, m)
assert abs(mu_direct / mu_averaged - 1) < 1e-5
assert abs(mu_closed / mu_direct - 1) < 0.05   # cost of freezing the logarithm

# Test: prefactor, with the logarithm held fixed in the speed average
tau_frozen = tau3 * (s**2 / 6)**1.5
mu_frozen = e / (3 * kT) * np.sum(
    5 * weights * maxwell * speed**2 * tau_frozen)
assert abs(mu_frozen / mu_closed - 1) < 1e-8


# Test: local temperature exponent
def exponent_formula(b):
    return 1.5 - 2 * b**2 / ((1 + b)**2 * log_factor(b))


def exponent_numeric(function, n):
    up, down = T0 * 1.001, T0 / 1.001
    return (np.log(function(up, n, m) / function(down, n, m))
            / np.log(up / down))


slope0 = exponent_formula(b0)
slope_averaged = exponent_numeric(mobility_averaged, N0)
for density in (N0, 1e20, 1e25):
    assert abs(exponent_numeric(mobility_closed, density)
               - exponent_formula(b_parameter(T0, density, m))) < 1e-4
assert abs(slope_averaged - slope0) < 0.05


# Partial waves for the attractive screened donor; length unit 1/kappa
def section_ratio(k, bohr):
    """Partial-wave transport cross section divided by the Born one."""
    h, steps = 0.004, 3500
    ell = np.arange(int(8 * k) + 3)

    def numerov_term(r):
        f = ell * (ell + 1) / r**2 - 2 / bohr * np.exp(-r) / r - k * k
        # The cap acts only deep inside the centrifugal barrier
        return np.minimum(h * h * f / 12, 0.5)

    inverse = np.zeros(len(ell))
    for i in range(1, steps):
        term = numerov_term(i * h)
        ratio = (2 + 10 * term) / (1 - term) - inverse
        inverse = 1 / ratio
    r1, r2 = (steps - 1) * h, steps * h
    rho = ratio * (1 - term) / (1 - numerov_term(r2))
    j1, j2 = r1 * spherical_jn(ell, k * r1), r2 * spherical_jn(ell, k * r2)
    y1, y2 = r1 * spherical_yn(ell, k * r1), r2 * spherical_yn(ell, k * r2)
    delta = np.arctan((rho * j1 - j2) / (rho * y1 - y2))
    exact = 4 * np.pi / k**2 * np.sum(
        (ell[:-1] + 1) * np.sin(delta[:-1] - delta[1:])**2)
    born = 2 * np.pi * log_factor(4 * k * k) / (bohr**2 * k**4)
    return exact / born


bohr_radius = 4 * np.pi * eps * hbar**2 / (m * e**2)
bohr_scaled = bohr_radius * kappa
k3_scaled = k3 / kappa
weak_ratio = section_ratio(k3_scaled, 100 * bohr_scaled)
assert abs(weak_ratio - 1) < 0.02         # higher Born orders remain
donor_ratio = section_ratio(k3_scaled, bohr_scaled)

x_nodes, x_weights = roots_genlaguerre(8, 3)
inverse_log = 1 / log_factor(b0 * x_nodes / 3)
born_sum = np.sum(x_weights * inverse_log)
assert abs(born_sum * L0 / 6 / (mu_averaged / mu_closed) - 1) < 2e-3
wave_ratios = np.array([section_ratio(k3_scaled * np.sqrt(x / 3), bohr_scaled)
                        for x in x_nodes])
mu_waves = mu_averaged * np.sum(x_weights * inverse_log / wave_ratios) / born_sum

# Ionized fraction from the occupation of a twofold spin-degenerate level
binding = 2 * np.exp(donor_depth_eV * e / kT) / N_band
ionized = (np.sqrt(1 + 4 * binding * N0) - 1) / (2 * binding * N0)

cm2 = 1e4
print(f"relative permittivity: {eps_r}")
print(f"valley masses, long. and transv.: {m_long}, {m_trans} m_e")
print(f"number of valleys: {valleys}")
print(f"temperature: {T0:.0f} K")
print(f"donor density: {N0 * 1e-6:.1e} cm^-3")
print(f"conductivity mass: {m_cond / m0:.4f} m_e")
print(f"density-of-states mass: {m_dos / m0:.4f} m_e")
print(f"thermal energy kT: {kT / e * 1e3:.3f} meV")
print(f"effective band density: {N_band * 1e-6:.3e} cm^-3")
print(f"density / band density: {N0 / N_band:.5f}")
print(f"kappa^2 Fermi-Dirac / Boltzmann: {screening_ratio:.5f}")
print(f"rough donor depth (input): {donor_depth_eV * 1e3:.0f} meV")
print(f"ionized fraction, one-level model: {ionized:.3f}")
print(f"screening length: {screen_length * 1e9:.3f} nm")
print(f"density length scale N^(-1/3): {N0**(-1 / 3) * 1e9:.2f} nm")
print(f"wave number at 3kT: {k3 * 1e-9:.4f} nm^-1")
print(f"speed at 3kT: {v3:.4e} m/s")
print(f"b: {b0:.2f}")
print(f"ln(1+b): {np.log1p(b0):.4f}")
print(f"b/(1+b): {b0 / (1 + b0):.4f}")
print(f"L(b): {L0:.4f}")
print(f"relaxation time at 3kT: {tau3 * 1e12:.4f} ps")
print(f"mean free path at 3kT: {v3 * tau3 * 1e9:.1f} nm")
print(f"MOBILITY, closed formula: {mu_closed * cm2:.0f} cm^2/(V s)")
print(f"same, converted: {mu_closed:.4f} m^2/(V s)")
print(f"mobility, full energy average: {mu_averaged * cm2:.0f} cm^2/(V s)")
print(f"closed / full average: {mu_closed / mu_averaged:.4f}")
mu_dos = mobility_closed(T0, N0, m_dos)
print(f"closed formula, DOS mass: {mu_dos * cm2:.0f} cm^2/(V s)")
print(f"donor Bohr radius: {bohr_radius * 1e9:.3f} nm")
print(f"Coulomb parameter 1/(k a) at 3kT: {1 / (k3 * bohr_radius):.4f}")
print(f"partial-wave/Born section, 1% coupling: {weak_ratio:.4f}")
print(f"partial-wave/Born section, donor, 3kT: {donor_ratio:.4f}")
print(f"mobility, partial waves: {mu_waves * cm2:.0f} cm^2/(V s)")
print(f"local T exponent, closed formula: {slope0:.4f}")
print(f"local T exponent, full average: {slope_averaged:.4f}")
for density in (1e20, 1e17):
    slope = exponent_formula(b_parameter(T0, density, m))
    print(f"local T exponent at {density * 1e-6:.0e} cm^-3: {slope:.4f}")
for T in (200.0, 250.0, 350.0, 400.0):
    value = mobility_closed(T, N0, m) * cm2
    print(f"closed formula at {T:.0f} K: {value:.0f} cm^2/(V s)")
print("OK")
```

It prints:

```
relative permittivity: 11.7
valley masses, long. and transv.: 0.92, 0.19 m_e
number of valleys: 6
temperature: 300 K
donor density: 1.0e+17 cm^-3
conductivity mass: 0.2583 m_e
density-of-states mass: 0.3214 m_e
thermal energy kT: 25.852 meV
effective band density: 2.744e+19 cm^-3
density / band density: 0.00364
kappa^2 Fermi-Dirac / Boltzmann: 0.99871
rough donor depth (input): 45 meV
ionized fraction, one-level model: 0.962
screening length: 12.929 nm
density length scale N^(-1/3): 21.54 nm
wave number at 3kT: 0.7252 nm^-1
speed at 3kT: 3.2498e+05 m/s
b: 351.59
ln(1+b): 5.8653
b/(1+b): 0.9972
L(b): 4.8681
relaxation time at 3kT: 1.5980 ps
mean free path at 3kT: 519.3 nm
MOBILITY, closed formula: 9450 cm^2/(V s)
same, converted: 0.9450 m^2/(V s)
mobility, full energy average: 9267 cm^2/(V s)
closed / full average: 1.0199
closed formula, DOS mass: 8110 cm^2/(V s)
donor Bohr radius: 2.397 nm
Coulomb parameter 1/(k a) at 3kT: 0.5754
partial-wave/Born section, 1% coupling: 1.0008
partial-wave/Born section, donor, 3kT: 0.9675
mobility, partial waves: 9610 cm^2/(V s)
local T exponent, closed formula: 1.0915
local T exponent, full average: 1.0943
local T exponent at 1e+14 cm^-3: 1.3301
local T exponent at 1e+11 cm^-3: 1.3929
closed formula at 200 K: 6162 cm^2/(V s)
closed formula at 250 K: 7767 cm^2/(V s)
closed formula at 350 K: 11203 cm^2/(V s)
closed formula at 400 K: 13018 cm^2/(V s)
OK
```
